# The electron-free gate layer: margin comments on the poly-depletion correction

**On the result.** An n⁺ poly-Si gate with active donor density $N_p$ sits on an oxide of thickness $t_{ox}$ over inverted p-Si. The gate is biased positively, so its electrons are pushed away from the oxide. The two statements under comment are

$$\Delta t=\frac{\varepsilon_{ox}^2E_{ox}}{q\,\varepsilon_sN_p},\qquad
\frac{C}{C_{ox}}=\left[1+\frac{2C_{ox}^2V}{q\,\varepsilon_sN_p}\right]^{-1/2},\qquad V=V_G-V_{FB}-\psi_s .$$

Here $\Delta t$ is the added equivalent oxide thickness, defined by $C=\varepsilon_{ox}/(t_{ox}+\Delta t)$. The permittivities $\varepsilon_{ox}$ and $\varepsilon_s$ are absolute, and charges and capacitances are per unit area. The field $E_{ox}$ is positive when it points from gate to substrate. The oxide and its interfaces carry no fixed charge. The channel potential $\psi_s$ is held constant, and $C=dQ/dV_G$ is the quasi-static capacitance, with $Q=\varepsilon_{ox}E_{ox}$ the positive charge in the gate.

The assumption examined here is the block profile: no electrons at all in a gate layer of width $W_p$, and perfect neutrality behind it.

## Comment 1: the block enters twice

With the block profile, $Q=qN_pW_p$. Integrating Poisson's equation over the layer gives the potential drop in the gate,

$$\psi_p=\frac{qN_pW_p^2}{2\varepsilon_s}=\frac{Q^2}{2q\varepsilon_sN_p}.$$

This is the first entry: it fixes how much voltage the gate takes. The second entry is the derivative,

$$\frac{d\psi_p}{dQ}=\frac{Q}{q\varepsilon_sN_p}=\frac{W_p}{\varepsilon_s},$$

which fixes how much thickness the gate adds. Multiplication by $\varepsilon_{ox}$ yields $\Delta t$.

For the second statement, $V$ is the sum of the oxide and gate drops:

$$V=\frac{Q}{C_{ox}}+\frac{Q^2}{2q\varepsilon_sN_p}.$$

The positive root of this quadratic satisfies

$$1+\frac{C_{ox}Q}{q\varepsilon_sN_p}=\sqrt{1+\frac{2C_{ox}^2V}{q\varepsilon_sN_p}} .$$

The left side is $C_{ox}\,dV/dQ=C_{ox}/C$, which proves the formula. The thickness formula at given field thus uses the derivative alone, while the capacitance formula at given voltage also uses the drop itself. 

## Comment 2: let the electrons back in

Let $x$ run from the oxide into the gate, and let $\varphi(x)\ge 0$ be the amount by which the electrostatic potential lies below its value in the neutral gate. Then $\varphi(0)=\psi_p$, and $\varphi\to0$ deep in the gate.

The premises are now a flat Fermi level in the gate, parabolic conduction bands with effective density of states $N_c$, uniform and fully ionised donors, no holes, and a local electron density that depends on $\varphi$ alone right up to the oxide:

$$n(\varphi)=N_cF_{1/2}\!\left(\eta_0-\frac{q\varphi}{k_BT}\right),\qquad N_cF_{1/2}(\eta_0)=N_p,$$

$$F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{t^j\,dt}{1+e^{t-\eta}} .$$

Poisson's equation reads $\varphi''=q(N_p-n)/\varepsilon_s$. Multiplying by $\varphi'$ and integrating from the neutral gate to the oxide gives

$$\frac{\varepsilon_s}{2}\,\varphi'(0)^2=qN_p\psi_p-q\int_0^{\psi_p}n\,d\varphi .$$

The last integral has a physical name. The pressure of the electron gas is $P=N_ck_BT\,F_{3/2}(\eta)$. Because $F_{3/2}'=F_{1/2}$, it obeys $dP/d\varphi=-qn$. The integral term is therefore $P_0-P_s$, the pressure in the neutral gate minus the pressure at the oxide. Gauss's law, $Q=\varepsilon_s|\varphi'(0)|$, then gives

$$\psi_p=\frac{Q^2}{2q\varepsilon_sN_p}+\frac{P_0-P_s}{qN_p}.$$

The block profile keeps the first term and loses the second.

## Comment 3: at given field, the thickness barely notices

Differentiating the square of the charge, with $n_s$ the electron density at the oxide, gives $Q\,dQ=q\varepsilon_s(N_p-n_s)\,d\psi_p$. Hence

$$\Delta t=\frac{\varepsilon_{ox}^2E_{ox}}{q\,\varepsilon_s\,(N_p-n_s)} .$$

The pressure $P_0$ has dropped out, because it does not depend on $Q$. What remains is the electron density at one point, the oxide interface.

Since $F_j(\eta)<e^{\eta}$, both $n_s$ and $P_s/k_BT$ lie below $N_ce^{\eta_0-q\psi_p/k_BT}$. At fixed doping and temperature they die out exponentially as the band bending grows, whereas $P_0$ stays. This sets the order of the corrections: first $P_0$, then $n_s$ and $P_s$.

## Comment 4: why a blurred edge costs voltage but no thickness

Write the net charge profile as $qN_p\,g(x)$ with $g=1-n/N_p$. The equation for $\varphi$ does not contain $x$ explicitly, so the profiles for different $Q$ are shifted copies of one curve, cut off at the oxide. A small increase of $Q$ shifts the curve inward by $\delta$ and changes $g$ by $-g'\delta$. The mean position of the added charge is

$$\bar x=\frac{\int_0^\infty x(-g')\,dx}{\int_0^\infty(-g')\,dx}=\frac{\int_0^\infty g\,dx}{g(0)}=\frac{Q}{q(N_p-n_s)},$$

by partial integration in the numerator. The gate adds the thickness $\varepsilon_{ox}\bar x/\varepsilon_s$, which is the result of Comment 3. When $n_s$ is dropped, $\bar x$ equals the block width $Q/(qN_p)$, however blurred the edge is.

The voltage is a different moment, $\psi_p=(qN_p/\varepsilon_s)\int_0^\infty x\,g\,dx$. Among profiles with $0\le g\le1$ and the same total charge, the block has the smallest such moment, since it packs the charge as close to the oxide as the donors allow. Blurring the edge moves charge inward and raises the drop. The increase is the pressure term.

## Comment 5: the first correction at given voltage

Dropping $n_s$ and $P_s$ leaves a constant voltage,

$$V_e=\frac{P_0}{qN_p}=\frac{k_BT}{q}\,\frac{F_{3/2}(\eta_0)}{F_{1/2}(\eta_0)} ,$$

and the voltage balance becomes $V-V_e=Q/C_{ox}+Q^2/(2q\varepsilon_sN_p)$. The algebra of Comment 1 applies unchanged:

$$\frac{C}{C_{ox}}=\left[1+\frac{2C_{ox}^2\,(V-V_e)}{q\,\varepsilon_sN_p}\right]^{-1/2}.$$

To first order in $V_e$, the capacitance rises above its block value $C_0$ by

$$\frac{\delta C}{C_0}=\frac{C_{ox}^2V_e}{q\,\varepsilon_sN_p}\left(\frac{C_0}{C_{ox}}\right)^2 .$$

The sign follows from the division of voltage. Part of $V$ is spent on the blurred edge, so less charge is induced, the gate is depleted less deeply, and $C$ is larger.

Two limits fix the scale of $V_e$. For a dilute electron gas, $P_0=N_pk_BT$ and $V_e=k_BT/q$. For $T\to0$, with the Fermi energy $E_F$ counted from the conduction band edge of the neutral gate, $P_0=\tfrac25N_pE_F$ and $V_e=2E_F/(5q)$.

## Comment 6: $V_e$ is not a flat-band shift

It is tempting to absorb $V_e$ into $V_{FB}$. The full term is $(P_0-P_s)/(qN_p)$, and at flat band $P_s=P_0$, so it vanishes there. The flat-band voltage stays where it was. The offset builds up as the gate depletes and saturates at $V_e$ once the electrons have left the interface.

## Comment 7: the size for a heavily doped gate on a thin oxide

Take $N_p=$ 5 × 10¹⁹ cm⁻³, $t_{ox}=$ 2 nm of SiO₂, a temperature of 300 K and a combined gate and oxide drop of $V=$ 1 V. The poly-Si is assigned the compiled relative permittivity of crystalline silicon, 11.7 (Ioffe Institute). The oxide's relative permittivity of 3.9 and the density of states $N_c=$ 3 × 10¹⁹ cm⁻³ are assumed parameters, so the results below are those of the model.

The neutral gate has $\eta_0=$ 1.09, and the offset is $V_e=$ 33.2 mV, larger than $k_BT/q=$ 25.9 mV. The last column solves the voltage balance of Comment 2 numerically with $n_s$ and $P_s$ kept.

| Quantity at given $V$ | Block profile | With $V_e$ | All terms of Comment 2 |
|---|---|---|---|
| $C/C_{ox}$ | 0.7628 | 0.7682 | 0.7675 |
| $\Delta t$ (nm) | 0.622 | 0.603 | 0.606 |
| $E_{ox}$ (V/nm) | 0.433 | 0.420 | 0.420 |

The first correction raises the capacitance by 0.70 % and lowers the added thickness by 2.9 %. The first-order expression of Comment 5 gives 0.69 % for the capacitance. What the remaining terms change in $C/C_{ox}$ is less than a fifth of the first correction.

At given field the picture is the one of Comment 3. In the full solution the interface keeps a fraction $n_s/N_p=$ 0.0037 of the bulk electron density, and the block formula, evaluated at the field of that solution, is too small by 0.37 % of the full $\Delta t$.

## Comment 8: reading the doping from the curve

Rearranged, the corrected formula is a straight line in $V$:

$$\left(\frac{C_{ox}}{C}\right)^2-1=\frac{2C_{ox}^2}{q\,\varepsilon_sN_p}\,(V-V_e).$$

Its slope contains $N_p$ but not $V_e$, so a doping taken from the slope is free of the first correction. A doping taken from a single point with the block formula is not. It comes out as

$$N_{app}=N_p\,\frac{V}{V-V_e},$$

which for the gate of Comment 7 means 5.17 × 10¹⁹ cm⁻³, an excess of 3.4 %. The block profile therefore gives the slope of this line correctly and misplaces its intercept by $V_e$.